# Why free carriers close the LO-TO splitting and charged supercells overscreen: a program that tests the result

```python
"""
Result under test: static free carriers reduce the LO-TO splitting of a cubic
polar crystal at small q according to
    w_L(q)^2 = w_TO^2 + (w_LO^2 - w_TO^2) * F(q),  F = q^2 / (q^2 + qs^2),
    qs^2 = (4 pi / eps) * dn/dmu,
and one band carrier per supercell makes qs far larger than ordinary doping.
Symbols (Hartree atomic units): q wavevector, qs screening wavevector,
eps clamped-ion dielectric constant, n carrier density, mu chemical potential,
w_TO, w_LO transverse and longitudinal optic frequencies without carriers,
w_p carrier plasma frequency screened by eps.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import wofz, expit

pi = np.pi
bohr_cm = const.physical_constants["Bohr radius"][0] * 100
hartree_J = const.physical_constants["Hartree energy"][0]
hartree_meV = hartree_J / const.e * 1000
amu = const.atomic_mass / const.m_e

# ---------------------------------------------------------------------------
# Test A: real-space lattice sum, CsCl structure, ions +1 and -1 interacting
# by exp(-kappa r)/r, lattice constant 1, plus isotropic neighbour springs.
kappa = 0.3
half_width = 60          # kappa * half_width = 18: neglected tail about 1e-6
mass_a, mass_b, spring = 1.0, 3.0, 10.0
mass_red = mass_a * mass_b / (mass_a + mass_b)


def plane_sums(coords):
    """Second derivatives (xx and yy) of the potential, summed plane by plane."""
    y, z = np.meshgrid(coords, coords, indexing="ij")
    sum_xx, sum_yy = [], []
    for x in coords:
        r2 = x * x + y * y + z * z
        keep = r2 > 1e-12
        r2k, yk = r2[keep], y[keep]
        r = np.sqrt(r2k)
        decay = np.exp(-kappa * r)
        first_over_r = -(1 + kappa * r) * decay / r**3
        second = (2 + 2 * kappa * r + (kappa * r)**2) * decay / r**3
        sum_xx.append(np.sum(first_over_r + (second - first_over_r) * x * x / r2k))
        sum_yy.append(np.sum(first_over_r + (second - first_over_r) * yk**2 / r2k))
    return np.array(sum_xx), np.array(sum_yy)


x_same = np.arange(-half_width, half_width + 1).astype(float)
x_opp = np.arange(-half_width, half_width) + 0.5
same_planes, opp_planes = plane_sums(x_same), plane_sums(x_opp)


def optic_square(q, direction):
    """Squared optic frequency for q along x; direction 0 is L, 1 is T."""
    same, opp = same_planes[direction], opp_planes[direction]
    same_q = np.sum(same * np.cos(q * x_same))
    opp_q = np.sum(opp * np.cos(q * x_opp))
    diagonal = -same_q + same.sum() - opp.sum() + spring
    off = opp_q - spring * np.cos(q / 2)
    matrix = np.array([[diagonal / mass_a, off / np.sqrt(mass_a * mass_b)],
                       [off / np.sqrt(mass_a * mass_b), diagonal / mass_b]])
    return np.linalg.eigvalsh(matrix)[-1]


full_split = 4 * pi / mass_red
lattice_rows, lattice_dev = [], 0.0
for q in (0.05, 0.1, 0.2, 0.3, 0.45):
    measured = (optic_square(q, 0) - optic_square(q, 1)) / full_split
    predicted = q**2 / (q**2 + kappa**2)
    lattice_rows.append((q, measured, predicted))
    lattice_dev = max(lattice_dev, abs(measured / predicted - 1))
# finite lattice spacing adds corrections of order (q^2 + kappa^2)/20
assert lattice_dev < 0.03
# at q = 0 both modes sit at the transverse value of the unscreened crystal
to_unscreened = (spring - 4 * pi / 3) / mass_red
lattice_to_dev = optic_square(0.0, 0) / to_unscreened - 1
assert abs(lattice_to_dev) < 0.03
assert abs(optic_square(0.0, 0) - optic_square(0.0, 1)) < 1e-3

# ---------------------------------------------------------------------------
# Test B: sum over states of a dimerized chain, filled or partly filled band.
n_k, chain_kT = 4000, 0.02
k_grid = (np.arange(n_k) + 0.3) * 2 * pi / n_k


def chain_states(k):
    hop = np.exp(0.5j * k) + 0.5 * np.exp(-0.5j * k)
    ham = np.zeros((len(k), 2, 2), complex)
    ham[:, 0, 1], ham[:, 1, 0] = hop, hop.conj()
    return np.linalg.eigh(ham)


def chain_filling(mu):
    return 2 * np.sum(expit((mu - chain_states(k_grid)[0]) / chain_kT)) / n_k


def chain_response(steps, mu):
    e1, u1 = chain_states(k_grid)
    e2, u2 = chain_states(k_grid + steps * 2 * pi / n_k)
    f1, f2 = expit((mu - e1) / chain_kT), expit((mu - e2) / chain_kT)
    overlap = np.abs(np.einsum("kan,kam->knm", u1.conj(), u2))**2
    ratio = (f1[:, :, None] - f2[:, None, :]) / (e2[:, None, :] - e1[:, :, None])
    return 2 * np.sum(ratio * overlap) / n_k


metal_response = chain_response(2, 0.8)
metal_dndmu = (chain_filling(0.8005) - chain_filling(0.7995)) / 0.001
filled_1, filled_2 = chain_response(20, 0.0), chain_response(40, 0.0)
assert abs(metal_response / metal_dndmu - 1) < 0.01
assert abs(filled_2 / filled_1 - 4) < 0.04

# ---------------------------------------------------------------------------
# Worked model: one parabolic band, both spin states equally occupied
eps, born, vol, band_mass, w_to = 5.0, 2.5, 150.0, 0.3, 0.0028
ion_mass = 10 * amu
split2 = 4 * pi * born**2 / (eps * vol * ion_mass)
w_lo = np.sqrt(w_to**2 + split2)


def fermi_k(n):
    return (3 * pi**2 * n)**(1 / 3)


def qs2_degenerate(n):
    return 4 * band_mass * fermi_k(n) / (pi * eps)


def plasma2(n):
    return 4 * pi * n / (eps * band_mass)


def static_response(q, n):
    """Zero-temperature static response: angular integral done, k by quadrature."""
    kf = fermi_k(n)
    edges = [0.0, q / 2, kf] if q / 2 < kf else [0.0, kf]
    total = sum(quad(lambda k: k * np.log(abs((2 * k + q) / (2 * k - q))),
                     lo, hi, limit=200)[0] for lo, hi in zip(edges[:-1], edges[1:]))
    return band_mass / (pi**2 * q) * total


def factor_tf(q, qs2):
    return q**2 / (q**2 + qs2)


def factor_lindhard(q, n):
    return 1 / (1 + 4 * pi * static_response(q, n) / (eps * q**2))


def mode(factor):
    return np.sqrt(w_to**2 + split2 * factor)


formula_units = 108
cell_vol = formula_units * vol
cell_edge = cell_vol**(1 / 3)
n_cell = 1 / cell_vol
kf_cell = fermi_k(n_cell)
qs2_cell = qs2_degenerate(n_cell)
q_first = 2 * pi / cell_edge
small_q = 0.01 * kf_cell
assert abs(4 * pi * static_response(small_q, n_cell) / eps / qs2_cell - 1) < 1e-3

# Light doping at room temperature: dn/dmu from the Fermi-Dirac density
n_light = 1e17 * bohr_cm**3
kT = const.k * 300 / hartree_J


def thermal_density(mu):
    integrand = lambda t: 2 * t * t * expit(mu / kT - t * t)
    return (2 * band_mass * kT)**1.5 / (2 * pi**2) * quad(integrand, 0, 12)[0]


mu_light = brentq(lambda mu: thermal_density(mu) - n_light, -20 * kT, 5 * kT,
                  xtol=1e-14)
step = 1e-3 * kT
dndmu_light = (thermal_density(mu_light + step)
               - thermal_density(mu_light - step)) / (2 * step)
qs2_light = 4 * pi * dndmu_light / eps
qs2_debye = 4 * pi * n_light / (eps * kT)
assert abs(qs2_light / qs2_debye - 1) < 0.02   # weak degeneracy, about 1 percent

# ---------------------------------------------------------------------------
# Finite frequency: small-q collisionless response relative to the static one


def ratio_degenerate(s):
    s = complex(s) + 1e-12j
    return 1 - s / 2 * np.log((s + 1) / (s - 1))


def ratio_maxwell(zeta):
    return 1 + zeta * 1j * np.sqrt(pi) * wofz(zeta)


def complex_quad(fun, lo, hi):
    return quad(lambda t: fun(t).real, lo, hi)[0] + 1j * quad(
        lambda t: fun(t).imag, lo, hi)[0]


for z in (0.3 + 0.2j, 1.5 + 0.3j):
    by_angle = complex_quad(lambda c: 0.5 * c / (c - z), -1, 1)
    by_speed = complex_quad(
        lambda v: np.exp(-v * v) / np.sqrt(pi) * v / (v - z), -8, 8)
    assert abs(by_angle - ratio_degenerate(z)) < 1e-7
    assert abs(by_speed - ratio_maxwell(z)) < 1e-7

v_fermi = kf_cell / band_mass
v_thermal = np.sqrt(kT / band_mass)
# slow-carrier limit must turn into the plasma response -w_p^2 / w^2
q_tiny = w_lo / (30 * v_fermi)
slow_cell = qs2_cell / q_tiny**2 * ratio_degenerate(30).real
assert abs(slow_cell / (-plasma2(n_cell) / w_lo**2) - 1) < 0.01
q_tiny = w_lo / (30 * v_thermal)
slow_light = qs2_debye / q_tiny**2 * ratio_maxwell(30 / np.sqrt(2)).real
assert abs(slow_light / (-plasma2(n_light) / w_lo**2) - 1) < 0.01

q_probe = 0.03
f_cell, f_light = factor_tf(q_probe, qs2_cell), factor_tf(q_probe, qs2_light)
s_cell = mode(f_cell) / (v_fermi * q_probe)
s_light = mode(f_light) / (v_thermal * q_probe)
dyn_cell = 1 / (1 + qs2_cell / q_probe**2 * ratio_degenerate(s_cell))
dyn_light = 1 / (1 + qs2_light / q_probe**2 * ratio_maxwell(s_light / np.sqrt(2)))
assert abs(dyn_cell.real - f_cell) < 0.02
assert dyn_light.real > f_light


def coupled_modes(n):
    """q = 0 longitudinal equations of motion of ions and carriers."""
    c = 4 * pi / eps
    matrix = np.array([
        [w_to**2 + c * born**2 / (vol * ion_mass), -c * born * n / ion_mass],
        [-c * born / (vol * band_mass), c * n / band_mass]])
    return np.sqrt(np.sort(np.linalg.eigvals(matrix).real))


modes_cell, modes_light = coupled_modes(n_cell), coupled_modes(n_light)
shift_formula = -split2 * w_to**2 / plasma2(n_cell)
assert abs((modes_cell[0]**2 - w_to**2) / shift_formula - 1) < 0.05
assert abs(modes_light[1] / w_lo - 1) < 0.01

# ---------------------------------------------------------------------------
print("Lattice test, kappa*a =", kappa, "; columns q*a, F from sum, F formula")
for row in lattice_rows:
    print("  %.2f  %.4f  %.4f" % row)
print("largest relative deviation of F: %.4f" % lattice_dev)
print("q=0 optic w^2 vs unscreened TO, relative: %.4f" % lattice_to_dev)
print("Chain, partly filled: response %.4f, dn/dmu %.4f (model units)"
      % (metal_response, metal_dndmu))
print("Chain, filled: response at q %.3e, at 2q %.3e, ratio %.3f"
      % (filled_1, filled_2, filled_2 / filled_1))
print("Model: eps %.1f, Z %.1f, volume %.0f bohr^3, band mass %.1f m_e"
      % (eps, born, vol, band_mass))
print("ion reduced mass: %.1f m_e" % ion_mass)
print("w_LO^2 - w_TO^2: %.4e hartree^2" % split2)
print("w_TO: %.5f hartree = %.2f meV" % (w_to, w_to * hartree_meV))
print("w_LO: %.5f hartree = %.2f meV" % (w_lo, w_lo * hartree_meV))
print("Supercell: %d atoms, volume %.0f bohr^3, edge %.3f bohr"
      % (2 * formula_units, cell_vol, cell_edge))
print("n: %.4e bohr^-3 = %.3e cm^-3" % (n_cell, n_cell / bohr_cm**3))
print("k_F: %.4f bohr^-1; Fermi energy: %.4f hartree"
      % (kf_cell, kf_cell**2 / (2 * band_mass)))
print("q_s^2: %.5f bohr^-2; q_s: %.4f bohr^-1" % (qs2_cell, np.sqrt(qs2_cell)))
print("first supercell wavevector 2pi/L: %.4f bohr^-1" % q_first)
print("Columns q (bohr^-1), F small-q form, F Lindhard, w_L Lindhard (meV)")
for q in (0.01, q_probe, 0.1, q_first):
    fl = factor_lindhard(q, n_cell)
    print("  %.4f  %.4f  %.4f  %.2f"
          % (q, factor_tf(q, qs2_cell), fl, mode(fl) * hartree_meV))
print("Light doping: n %.4e bohr^-3 = %.1e cm^-3, kT %.4e hartree"
      % (n_light, n_light / bohr_cm**3, kT))
print("q_s^2: %.4e bohr^-2 (dilute formula %.4e)" % (qs2_light, qs2_debye))
print("q_s: %.5f bohr^-1" % np.sqrt(qs2_light))
print("Columns q (bohr^-1), static F and w_L (meV) in small-q form, light doping")
for q in (0.01, q_probe, 0.1):
    fl = factor_tf(q, qs2_light)
    print("  %.4f  %.4f  %.2f" % (q, fl, mode(fl) * hartree_meV))
print("At q = %.2f bohr^-1, finite-frequency F from small-q response:" % q_probe)
print("  supercell: w/(v_F q) %.3f, Re F %.4f, Im F %.4f"
      % (s_cell, dyn_cell.real, dyn_cell.imag))
print("  light: w/(v_th q) %.3f, Re F %.4f, Im F %.4f"
      % (s_light, dyn_light.real, dyn_light.imag))
print("q = 0 coupled modes (meV): plasma, lower, upper")
for name, n, pair in (("supercell", n_cell, modes_cell),
                      ("light", n_light, modes_light)):
    print("  %s: %.2f  %.2f  %.2f" % (name, np.sqrt(plasma2(n)) * hartree_meV,
                                     pair[0] * hartree_meV, pair[1] * hartree_meV))
print("One carrier per cell: atoms, n (cm^-3), q_s (bohr^-1), small-q form of F at q = 0.03")
for repeat in (2, 3, 6, 10):
    units = 4 * repeat**3
    n = 1 / (units * vol)
    print("  %d  %.2e  %.4f  %.4f" % (2 * units, n / bohr_cm**3,
          np.sqrt(qs2_degenerate(n)), factor_tf(q_probe, qs2_degenerate(n))))
print("atoms per carrier at the light doping: %.3e" % (2 / (n_light * vol)))
print("finished without a failed check")
```

It prints:

```
Lattice test, kappa*a = 0.3 ; columns q*a, F from sum, F formula
  0.05  0.0270  0.0270
  0.10  0.0998  0.1000
  0.20  0.3068  0.3077
  0.30  0.4979  0.5000
  0.45  0.6876  0.6923
largest relative deviation of F: 0.0068
q=0 optic w^2 vs unscreened TO, relative: 0.0041
Chain, partly filled: response 1.2903, dn/dmu 1.2903 (model units)
Chain, filled: response at q 3.445e-04, at 2q 1.376e-03, ratio 3.995
Model: eps 5.0, Z 2.5, volume 150 bohr^3, band mass 0.3 m_e
ion reduced mass: 18228.9 m_e
w_LO^2 - w_TO^2: 5.7447e-06 hartree^2
w_TO: 0.00280 hartree = 76.19 meV
w_LO: 0.00369 hartree = 100.29 meV
Supercell: 216 atoms, volume 16200 bohr^3, edge 25.303 bohr
n: 6.1728e-05 bohr^-3 = 4.166e+20 cm^-3
k_F: 0.1223 bohr^-1; Fermi energy: 0.0249 hartree
q_s^2: 0.00934 bohr^-2; q_s: 0.0966 bohr^-1
first supercell wavevector 2pi/L: 0.2483 bohr^-1
Columns q (bohr^-1), F small-q form, F Lindhard, w_L Lindhard (meV)
  0.0100  0.0106  0.0106  76.49
  0.0300  0.0879  0.0883  78.62
  0.1000  0.5171  0.5319  89.82
  0.2483  0.8684  0.9345  98.90
Light doping: n 1.4818e-08 bohr^-3 = 1.0e+17 cm^-3, kT 9.5004e-04 hartree
q_s^2: 3.8868e-05 bohr^-2 (dilute formula 3.9201e-05)
q_s: 0.00623 bohr^-1
Columns q (bohr^-1), static F and w_L (meV) in small-q form, light doping
  0.0100  0.7201  94.17
  0.0300  0.9586  99.41
  0.1000  0.9961  100.21
At q = 0.03 bohr^-1, finite-frequency F from small-q response:
  supercell: w/(v_F q) 0.236, Re F 0.0822, Im F -0.0294
  light: w/(v_th q) 2.164, Re F 1.0123, Im F -0.0115
q = 0 coupled modes (meV): plasma, lower, upper
  supercell: 618.80  75.77  622.28
  light: 9.59  7.27  100.49
One carrier per cell: atoms, n (cm^-3), q_s (bohr^-1), small-q form of F at q = 0.03
  64  1.41e+21  0.1184  0.0604
  216  4.17e+20  0.0966  0.0879
  1728  5.21e+19  0.0683  0.1616
  8000  1.12e+19  0.0529  0.2431
atoms per carrier at the light doping: 8.998e+05
finished without a failed check
```
